# Canted, twisted magnetization between two instability thicknesses in a magnetic film

## 1. Definitions and conventions

A ferromagnetic film fills $0<z<t$ and is unbounded sideways. Its magnetization has fixed magnitude $M_s$ and makes the angle $\theta(z)$ with the film normal: $\theta=0$ is the perpendicular state, $\theta=\pi/2$ the in-plane state. The face $z=0$ carries an anisotropy $K_s>0$ (energy per area) that favours the normal. The face $z=t$ carries none. No field is applied, and all states vary with depth alone until section 9.

Three energies enter.

- **Exchange.** With $\beta$ the azimuth of the magnetization, the density is $A(\theta'^2+\sin^2\theta\,\beta'^2)$, where $A$ is the exchange stiffness and a prime means $d/dz$. Nothing else here depends on $\beta$, so a constant $\beta$ costs least and the magnetization stays in one plane.
- **Magnetostatics.** For depth-only variation, $\nabla\cdot\mathbf B=0$ makes $B_z$ constant, and it vanishes outside, so $H_z=-M_s\cos\theta(z)$ at each depth. The density $-\tfrac12\mu_0\mathbf M\cdot\mathbf H$ is $\tfrac12\mu_0M_s^2\cos^2\theta$.
- **Bulk anisotropy.** A density $-K_v\cos^2\theta$ is allowed.

With $K=\tfrac12\mu_0M_s^2-K_v$, assumed positive, and a constant dropped, the energy per area is

$$E=\int_0^t\left[A\theta'^2+K\cos^2\theta\right]dz+K_s\sin^2\theta(0).$$

The bulk wants the magnetization in the plane, the interface wants it along the normal. I use

$$\lambda=\sqrt{A/K},\qquad \kappa=\frac{K_s}{\sqrt{AK}},\qquad \tau=\frac t\lambda,$$

and hold $A$, $K$, $K_s$ fixed when $t$ changes. If exchange were infinitely stiff, $\theta$ would be uniform and $E=Kt\cos^2\theta+K_s\sin^2\theta$ would switch abruptly at $t=K_s/K$.

## 2. Equilibrium conditions

Replace $\theta$ by $\theta+\eta$ and keep first order. After integrating $2A\theta'\eta'$ by parts,

$$\delta E=2A\theta'\eta\Big|_0^t-\int_0^t(2A\theta''+K\sin2\theta)\,\eta\,dz+K_s\sin2\theta(0)\,\eta(0).$$

Since $\eta$ is arbitrary inside and at both faces,

$$\lambda^2\theta''=-\sin\theta\cos\theta,\qquad \theta'(t)=0,\qquad A\theta'(0)=K_s\sin\theta(0)\cos\theta(0).$$

The last condition says that the interface torque enters the film through exchange. It vanishes for $\theta(0)=0$ and $\pi/2$, so both uniform states are stationary at every thickness. Whether they are stable is a second-order question.

## 3. Limit of the perpendicular state

Put $\theta=\eta$ with $\eta$ small. The second-order energy is

$$E_2=\int_0^t(A\eta'^2-K\eta^2)\,dz+K_s\eta(0)^2.$$

To find its sign for every $\eta$, complete a square. For $\tau<\pi/2$ let $g(z)=\sqrt{AK}\tan[(t-z)/\lambda]$. Then $g(t)=0$ and $g'=-K(1+\tan^2)=-K-g^2/A$, so $-K=g'+g^2/A$ and

$$A\eta'^2-K\eta^2=A\left(\eta'-\frac{g\eta}{A}\right)^2+2g\eta\eta'+g'\eta^2 .$$

The last two terms are $(g\eta^2)'$, which integrates to $-g(0)\eta(0)^2$. Hence

$$E_2=\int_0^tA\left(\eta'-\frac{g\eta}{A}\right)^2dz+\left[K_s-\sqrt{AK}\tan\tau\right]\eta(0)^2 .$$

If the bracket is positive, $E_2>0$ for every nonzero $\eta$. The square vanishes for $\eta=\cos[(t-z)/\lambda]$, so a negative bracket means instability. The limit is

$$\boxed{t_\perp=\lambda\arctan\kappa}$$

For any $t>t_\perp$, including $\tau\ge\pi/2$, take the marginal mode of a film of thickness $t_\perp$ and continue it as the constant 1 up to $z=t$. The first part contributes zero and the second $-K(t-t_\perp)<0$, so the state remains unstable.

## 4. Limit of the in-plane state

Put $\theta=\pi/2+\eta$. Now $\cos^2\theta\approx\eta^2$ and $\sin^2\theta\approx1-\eta^2$, so

$$E_2=\int_0^t(A\eta'^2+K\eta^2)\,dz-K_s\eta(0)^2.$$

With $g=\sqrt{AK}\tanh[(t-z)/\lambda]$ one has $g'=-K+g^2/A$, and

$$A\eta'^2+K\eta^2=A\left(\eta'+\frac{g\eta}{A}\right)^2-(g\eta^2)' .$$

Integration gives

$$E_2=\int_0^tA\left(\eta'+\frac{g\eta}{A}\right)^2dz+\left[\sqrt{AK}\tanh\tau-K_s\right]\eta(0)^2 .$$

The square vanishes for $\eta=\cosh[(t-z)/\lambda]$. The state is stable against tilting when $\tanh\tau>\kappa$, that is, above

$$\boxed{t_\parallel=\lambda\,\mathrm{artanh}\,\kappa\qquad(\kappa<1)}$$

For $\kappa\ge1$ the in-plane state is unstable at every thickness, because $\tanh\tau<1$: a thick film can turn its spins near the interface and leave the rest almost in plane. So the second limit exists for $\kappa<1$ only.

The functions $\arctan\kappa$, $\kappa$, $\mathrm{artanh}\,\kappa$ vanish together at $\kappa=0$ and have slopes $1/(1+\kappa^2)<1<1/(1-\kappa^2)$. Therefore

$$t_\perp<\frac{K_s}{K}<t_\parallel .$$

The modes show why. The cosine is largest at the free face, so the perpendicular state tilts most where the interface holds it least. The hyperbolic cosine is largest at the interface, where tilting out of the plane is rewarded. Each instability uses a depth variation that a rigid film lacks.

## 5. The canted state

Multiply $\lambda^2\theta''=-\sin\theta\cos\theta$ by $2\theta'$ and integrate, using $\theta'(t)=0$:

$$\lambda^2\theta'^2=m-\sin^2\theta,\qquad m=\sin^2\theta(t).$$

Let $v=(t-z)/\lambda$ and define $\psi(v)$ by $\psi(0)=0$, $d\psi/dv=\sqrt{1-m\sin^2\psi}$. Write $s=\sin\psi$, $c=\cos\psi$, $d=\sqrt{1-ms^2}$; these are the Jacobi functions sn, cn, dn. Their derivatives in $v$ are $cd$, $-sd$ and $-msc$. The profile is

$$\sin\theta=\sqrt m\,\frac cd .$$

To verify it, note $d^2-mc^2=1-m$, so $\cos\theta=\sqrt{1-m}/d$. Also

$$\frac{d}{dv}\frac cd=\frac{-sd^2+msc^2}{d^2}=-\frac{(1-m)s}{d^2},\qquad\text{hence}\qquad \frac{d\theta}{dv}=-\sqrt{m(1-m)}\,\frac sd .$$

Its square is $m(1-m)s^2/d^2$. Since $d^2-c^2=(1-m)s^2$, this equals $m-mc^2/d^2=m-\sin^2\theta$, as required. At $v=0$ the angle and the zero slope are also correct.

At the interface $v=\tau$ and $\theta'=-\lambda^{-1}d\theta/dv$. With $A/\lambda=\sqrt{AK}$, the interface condition reads

$$\sqrt{AK}\sqrt{m(1-m)}\,\frac sd=K_s\sqrt m\,\frac cd\,\frac{\sqrt{1-m}}d
\quad\Longrightarrow\quad \frac{sd}{c}=\kappa .$$

This can be solved for the thickness. Let $r=sd/c$ and $\varphi=2\arctan r$. The derivative of $sd$ is $c(d^2-ms^2)$, so

$$\frac{dr}{dv}=\frac{c^2(d^2-ms^2)+s^2d^2}{c^2}=\frac{d^2-ms^2c^2}{c^2}=\frac{1-2ms^2+ms^4}{c^2}.$$

Because $c^2+s^2d^2=1-ms^4$,

$$\frac{d\varphi}{dv}=\frac{2}{1+r^2}\frac{dr}{dv}=\frac{2(1-2ms^2+ms^4)}{1-ms^4},\qquad \sin\varphi=\frac{2r}{1+r^2}=\frac{2scd}{1-ms^4}.$$

Now expand, with $c^2d^2=(1-s^2)(1-ms^2)$:

$$(1-ms^4)^2-4ms^2c^2d^2=1-4ms^2+2ms^4+4m^2s^4-4m^2s^6+m^2s^8=(1-2ms^2+ms^4)^2 .$$

The base on the right is $(1-m)+mc^4>0$. Dividing by $(1-ms^4)^2$ and taking the root gives $d\varphi/dv=2\sqrt{1-m\sin^2\varphi}$. Integration from $v=0$, $\varphi=0$ to the interface, where $\varphi=2\arctan\kappa\equiv\varphi_\kappa$, yields

$$\boxed{\frac{2t}{\lambda}=\int_0^{\varphi_\kappa}\frac{d\varphi}{\sqrt{1-m\sin^2\varphi}}=F(\varphi_\kappa|m)}$$

The integral rises steadily with $m$. At $m=0$ it is $2\arctan\kappa$, which is $t=t_\perp$. At $m=1$ and $\kappa<1$ it is $\mathrm{artanh}(\sin\varphi_\kappa)=\mathrm{artanh}[2\kappa/(1+\kappa^2)]=2\,\mathrm{artanh}\,\kappa$, which is $t=t_\parallel$. For $\kappa\ge1$ the range reaches $\pi/2$ and the integral diverges as $m\to1$. Each thickness between the limits thus has one value of $m$, and thicknesses outside have none.

## 6. Why this state is the minimum

$E$ is bounded below and, by the standard existence theorem for such functionals, has a minimizer. Folding its angle into $0\le\theta\le\pi/2$ changes neither $\sin^2\theta$, $\cos^2\theta$ nor $\theta'^2$, so the folded profile is also a minimizer and obeys section 2.

Suppose it touches $0$ or $\pi/2$. Inside the film this is an extremum, so $\theta'=0$ there; at either face the boundary conditions give $\theta'=0$. The differential equation then has the constant as its unique solution. A non-uniform minimizer therefore stays strictly between the two values, where $\theta''<0$. With $\theta'(t)=0$ this makes $\theta'>0$ below the free face: $\theta$ grows steadily away from the interface, and the profile is the one in section 5.

Between the limits both uniform states are unstable, so the minimum is the canted state, unique up to reflection and rotation about the normal. Outside, no such solution exists, and the minimum is the one stable uniform state. The two uniform states are never stable together.

The change at $t_\perp$ is continuous. For small $m$ the integrand is $1+\tfrac12m\sin^2\varphi$, so $2\tau\approx\varphi_\kappa+\tfrac14m(\varphi_\kappa-\sin\varphi_\kappa\cos\varphi_\kappa)$ and

$$\sin^2\theta(t)=m\approx\frac{8(t-t_\perp)}{\lambda(\varphi_\kappa-\sin\varphi_\kappa\cos\varphi_\kappa)} .$$

The angle starts as the square root of the excess thickness.

## 7. Thin films: the twist as a quartic anisotropy

For $\kappa\ll1$ write $\theta=\Theta+\delta(z)$, with $\Theta$ the depth average and $\delta$ small. To leading order the $\delta$-dependent energy is

$$\int_0^tA\delta'^2dz+K_s\sin2\Theta\,\delta(0),$$

because the linear bulk term vanishes with the average of $\delta$. Minimizing at fixed average makes $\delta''$ constant, with $\delta'(t)=0$ and $2A\delta'(0)=K_s\sin2\Theta$:

$$\delta'=\frac{K_s\sin2\Theta}{2A}\left(1-\frac zt\right).$$

The exchange cost is $K_s^2t\sin^22\Theta/(12A)$. Zero average means $t\,\delta(0)=-\int_0^t(t-z)\delta'dz$, so $\delta(0)=-K_st\sin2\Theta/(6A)$ and the interface gain is twice the cost. The net change is $-K_s^2t\sin^22\Theta/(12A)$, and

$$E(\Theta)\approx Kt\cos^2\Theta+K_s\sin^2\Theta-C\sin^2\Theta\cos^2\Theta,\qquad C=\frac{K_s^2t}{3A}.$$

Setting the derivative with respect to $\sin^2\Theta$ to zero gives

$$\sin^2\Theta=\frac12+\frac{Kt-K_s}{2C}.$$

This lies between 0 and 1 when $|Kt-K_s|<C$. With $t\approx K_s/K$ inside $C$, the window has width

$$t_\parallel-t_\perp\approx\frac{2C}{K}\approx\frac{2K_s^3}{3AK^2},$$

in agreement with $\mathrm{artanh}\,\kappa-\arctan\kappa\approx\tfrac23\kappa^3$. It closes as $1/A$ when exchange stiffens at fixed $K$ and $K_s$.

## 8. Worked example

Take rough room-temperature values in the regime of CoFeB on MgO: $M_s=1.2$ MA/m, $A=15$ pJ/m, $K_s=1.3$ mJ/m², $K_v=0$. Then $K=\tfrac12\mu_0M_s^2=0.905$ MJ/m³, and

$$\lambda=\sqrt{\frac{15\times10^{-12}}{0.905\times10^6}}\ \text{m}=4.07\ \text{nm},\qquad \kappa=\frac{1.3}{3.684}=0.353 .$$

The limits are $t_\perp=4.072\arctan0.3529=1.381$ nm and $t_\parallel=4.072\,\mathrm{artanh}\,0.3529=1.501$ nm, on either side of $K_s/K=1.437$ nm. The window is 0.120 nm wide; the thin-film law gives 0.119 nm. With $A$ ten times larger it would be 0.012 nm.

| $t$ (nm) | $\theta(0)$ (deg) | $\theta(t)$ (deg) |
|---|---|---|
| 1.393 | 19.3 | 20.4 |
| 1.417 | 34.5 | 36.2 |
| 1.441 | 46.4 | 48.2 |
| 1.465 | 58.1 | 59.7 |
| 1.489 | 72.4 | 73.5 |

The onset formula gives $20.6^\circ$ at the free face for the first row. At $t=K_s/K$ the twist is $46.07^\circ-44.29^\circ=1.78^\circ$. Integrating $\delta'$ gives $K_st/(4A)=0.031$ rad, the same $1.8^\circ$. This small twist opens the window because at this thickness the rigid energy does not depend on angle. The gain is 13.5 µJ/m², with $C=54$ µJ/m².

Stronger coupling makes the twist plain. For $\kappa=1.4$ and $t=2\lambda$ the angle runs from $42.6^\circ$ at the interface to $76.3^\circ$ at the free face, and no thickness restores the in-plane state.

## 9. What the model leaves out

**Layers and steps.** For a layer spacing of 0.143 nm, one atomic step exceeds the whole window. Where terraces are much narrower than about 60 nm, exchange couples them and a stepped film responds roughly to its average thickness. The small lateral twist between terraces then adds a quartic term of the same form as $C$. For alternating terraces of equal width, one layer apart, a second-order estimate without stray fields between terraces puts this term at 12% of $C$ for a width of 20 nm. The estimate grows as the square of the width and would reach $C$ near 60 nm, but there it overshoots: solving for the two stability limits without the expansion widens the window by about 40% at 40 nm and 70% at 60 nm, and the widening cannot exceed one layer spacing. Wide terraces can take different states. Ten layers (1.43 nm) have their canted state for $K_s$ from 1.250 to 1.341 mJ/m², against 1.243 to 1.350 mJ/m² in the continuum. The narrowing follows from section 7: the bond after layer $j$ of $N$ carries the torque fraction $1-j/N$, and each bond spans a depth $t/N$. The sum of the squared fractions over the $N-1$ bonds, divided by $N$, is $(N-1)(2N-1)/(6N^2)=0.285$ for $N=10$, and this replaces $1/3$.

**Intrinsic quartic anisotropy.** Here $C$ is 4.2% of $K_s$. In the thin-film estimate, an intrinsic interface term of the same form and size would double the window or close it, according to its sign. Observed canting alone therefore does not establish a twist.

**Lateral modulation.** Let a small tilt vary as $\cos qx$, with $x$ normal to the in-plane magnetization, so that only the faces carry new charge. A sheet of charge amplitude $\sigma$ has potential amplitude $\sigma e^{-q|z|}/(2q)$. Adding the opposite sheet at distance $t$ reduces the demagnetizing energy, relative to the local value, by the factor $(1-e^{-qt})/(qt)\approx1-qt/2$. For $K_v=0$ the gain in the coefficient of the squared tilt is $\tfrac12Kqt\sin^2\theta-Aq^2$, at most $K^2t^2\sin^4\theta/(16A)$. For the in-plane state at $t_\parallel$ the full factor gives 0.83% of $K$ at a wavelength of 284 nm, which raises that limit by about 0.013 nm. For the canted state at $K_s/K$ the gain is 0.20% of $K$, against a stiffness of 4.1%, so weak modulation of this kind does not destabilize it at that thickness. The stiffness vanishes at $t_\parallel$, and above about 1.495 nm, the top 5% of the window, the canted state does give way to weak stripes. Full domains of opposite canting are a separate matter: in the thin-film energy of section 7 with the same factor, stripes of period 0.5 to 1 µm lie about 1.6 µJ/m² below the uniform canted state at $K_s/K$. In an unbounded film at zero field that state is therefore only metastable, and section 6 gives the minimum among depth-only states.

**Real devices.** CoFeB on MgO loses its perpendicular state at a thickness of very roughly 1 to 1.5 nm, so the example is in the right range, but $K_s$ and the magnetic thickness depend on annealing and on the other interface, which may carry its own anisotropy. The assumption that a small memory element plainly breaks is the unbounded film. A disc 50 nm across and 1.44 nm thick has a mean axial demagnetizing factor of 0.919 instead of 1. The three factors sum to 1, so the difference between axial and in-plane factors is $(3\times0.9188-1)/2=0.878$, and $K$ falls to 0.795 MJ/m³. Treating that average as uniform and fixed moves the limits to about 1.57 and 1.72 nm. The factor falls as the disc thickens, to 0.909 at 1.66 nm; evaluated at each thickness it gives 1.581 and 1.765 nm. Either shift is larger than the window. The local factor is far from uniform, 0.97 at the centre and about 0.5 at the rim, and the radial twist this drives adds a quartic term of roughly 25 µJ/m² in a second-order estimate, against $C\approx62$ µJ/m² from the depth twist, so these disc figures are rough. With the factor taken at its own thickness, $K=0.78$ MJ/m³ and the crossing $t=K_s/K$ lies at 1.66 nm, where the largest gain of section 7, $K_s^2t/(12A)$, is 15.6 µJ/m². Times the disc area this is only about $7\,k_BT$ at 300 K. At the crossing the in-plane state has the rigid energy, so this gain is the barrier for laterally uniform rotation from upward to downward canting through the plane. The barrier depends on thickness: it is about $27\,k_BT$ just above the lower limit, $14\,k_BT$ a quarter of the way across the window, and zero at the upper limit. These barriers count the depth twist only; adding the radial term would raise the value at the crossing from about $7$ to about $10\,k_BT$. In this estimate thermal motion matters, and a strongly canted state is a poor store for a bit.

The numerical output below lists the values for the unbounded film with depth-only or weakly modulated states, and for the disc with its factor fixed at the 1.44 nm value.

## Computed results

```
Magnetization Ms = 1.20 MA/m
Exchange stiffness A = 15.0 pJ/m
Interface anisotropy Ks = 1.30 mJ/m2
Easy-plane constant K = 0.9048 MJ/m3
Exchange length lam = 4.072 nm
sqrt(A K) = 3.684 mJ/m2
kappa = 0.3529 (no unit)
Perpendicular state stable below t_perp = 1.3813 nm
Rigid-film crossing Ks/K = 1.4368 nm
In-plane state stable above t_par = 1.5013 nm
Canted window = 0.1201 nm
Window by small-kappa law = 0.1193 nm
Window if A were ten times larger = 0.0119 nm
t = 1.3933 nm: interface 19.31 deg, free face 20.40 deg
t = 1.4173 nm: interface 34.54 deg, free face 36.19 deg
t = 1.4413 nm: interface 46.44 deg, free face 48.22 deg
t = 1.4653 nm: interface 58.09 deg, free face 59.72 deg
t = 1.4893 nm: interface 72.41 deg, free face 73.47 deg
kappa 0.7, t/lam 0.68: interface 37.04, free face 43.63 deg
kappa 0.7, t/lam 0.82: interface 69.14, free face 74.37 deg
kappa 1.4, t/lam 1.2: interface 28.18, free face 48.61 deg
kappa 1.4, t/lam 2.0: interface 42.56, free face 76.30 deg
At Ks/K: interface 44.29 deg, free face 46.07 deg
Energy gain of canting at Ks/K = 13.49 uJ/m2
Same by thin-film law = 13.49 uJ/m2
Disc diameter = 50 nm, temperature = 300 K
Gain times disc area = 6.39 kT
Equivalent quartic constant C = 54.0 uJ/m2
C/Ks = 4.15 percent
Critical Ks, perpendicular: 10 layers 1.3414, continuum 1.3498 mJ/m2
Critical Ks, in-plane: 10 layers 1.2503, continuum 1.2431 mJ/m2
Layer spacing = 0.143 nm, 10 layers = 1.43 nm
In-plane state: lateral gain 0.831 percent of K
  wavelength 284 nm, rough shift of t_par 0.0125 nm
Canted state at Ks/K: stiffness 4.147 percent of K
  lateral gain 0.199 percent of K, wavelength 577 nm
Disc axial demagnetizing factor = 0.9188 (no unit)
Disc easy-plane constant = 0.7946 MJ/m3
Disc limits, rough: 1.565 and 1.721 nm
```
